# Abel inversion with two basis functions

## 1. Source and convention

- Source: the N₂ second positive band in a model cylindrical inductive reactor. The emitting column has radius $R$, and nothing is emitted at $r>R$.
- $\varepsilon(r)$: power emitted in the band per unit volume, into all directions. It depends on the distance $r$ from the axis alone.
- Lines of sight: parallel chords in one plane perpendicular to the axis. The chord with label $y$ passes the axis at distance $y\ge 0$.
- Premise: the column is optically thin, so the contributions along a chord add without absorption.
- $I(y)$: integral of $\varepsilon$ along the chord, in W/m². For isotropic emission the radiance is $I/(4\pi)$.

With $s$ the position along the chord, measured from its midpoint, $r^2=y^2+s^2$. Each $r>y$ is met twice, and $ds=r\,dr/\sqrt{r^2-y^2}$ on the half with $s>0$. Hence

$$I(y)=2\int_y^R\frac{\varepsilon(r)\,r\,dr}{\sqrt{r^2-y^2}}. \tag{1}$$

Task: recover $\varepsilon(r)$ from $I(y)$.

## 2. The model

Take two basis functions that vanish at the edge:

$$\varepsilon(r)=a\,u+b\,u^2,\qquad u=1-\frac{r^2}{R^2}. \tag{2}$$

On chord $y$ the half-length is $\ell=\sqrt{R^2-y^2}$, and $u=(\ell^2-s^2)/R^2$. The two integrals needed are

$$\int_{-\ell}^{\ell}(\ell^2-s^2)\,ds=\tfrac43\ell^3,\qquad \int_{-\ell}^{\ell}(\ell^2-s^2)^2ds=\tfrac{16}{15}\ell^5 .$$

With $U=1-y^2/R^2=\ell^2/R^2$, the chord profile is

$$I(y)=R\left(\tfrac43\,a\,U^{3/2}+\tfrac{16}{15}\,b\,U^{5/2}\right). \tag{3}$$

Each basis function keeps its form under projection: $u^k$ becomes a multiple of $U^{k+1/2}$.

## 3. Two readings fix the two coefficients

Let $I_0=I(0)$ and $I_1=I(R/2)$. The second chord has $U=3/4$ and $U^{3/2}=3\sqrt3/8$. Define the scaled ratio

$$Q=\frac{8}{3\sqrt3}\,\frac{I_1}{I_0}.$$

Equation (3) then gives two linear equations:

$$\tfrac43a+\tfrac{16}{15}b=\frac{I_0}{R},\qquad \tfrac43a+\tfrac45b=\frac{QI_0}{R}.$$

Subtraction gives $b$, and elimination of $b$ gives $a$:

$$a=\frac{3I_0}{R}\left(Q-\tfrac34\right),\qquad b=\frac{15I_0}{4R}\,(1-Q). \tag{4}$$

**Numbers.** Take $R=$ 15 cm and the made-up readings $I_0=$ 4.40 W/m² and $I_1=$ 3.77 W/m². Then

- $Q=$ 1.32,
- $a=$ 50.1 W/m³,
- $b=$ −35.1 W/m³.

## 4. A hollow source behind a peaked chord profile

From (2), $d\varepsilon/du=a+2bu$. The axis is at $u=1$, and $u$ falls outward. The emissivity therefore rises on leaving the axis if $a+2b<0$. By (4),

$$a+2b=\frac{9I_0}{2R}\left(\tfrac76-Q\right),$$

so this happens for $Q>7/6$.

From (3), $dI/dU=R\sqrt U\,(2a+\tfrac83bU)$. For $b<0$ the bracket is smallest at $U=1$. The chord profile therefore falls all the way from axis to edge if $a+\tfrac43b>0$. By (4),

$$a+\tfrac43b=\frac{2I_0}{R}\left(\tfrac{11}{8}-Q\right),$$

so this happens for $Q<11/8$.

Both conditions hold together for $7/6<Q<11/8$, that is

$$\frac{7\sqrt3}{16}<\frac{I_1}{I_0}<\frac{33\sqrt3}{64}. \tag{5}$$

In this window $a>0$ and $a+b=(3I_0/4R)(2-Q)>0$. Since $a+bu$ is linear in $u$, it is positive for $0\le u\le1$, and $\varepsilon\ge0$ throughout the column.

**Numbers.** The limits in (5) are 0.758 and 0.893. The readings give $I_1/I_0=$ 0.857, inside the window. The maximum of $\varepsilon$ lies at $u=-a/(2b)$, hence on a ring of radius

$$r_*=R\sqrt{1+\frac{a}{2b}},\qquad \varepsilon(r_*)=-\frac{a^2}{4b}.$$

Here $r_*=$ 8.03 cm and $\varepsilon(r_*)=$ 17.9 W/m³, against $\varepsilon(0)=a+b=$ 15.0 W/m³. The chord profile has its maximum at $y=0$, although the source has a local minimum there.

## 5. The general inversion

Premises: $\varepsilon$ is continuous on $[0,R]$, and $I$ is continuously differentiable on $[0,R]$. The chord at $y=R$ has zero length, so $I(R)=0$.

**Step 1.** For $0<r<R$ form

$$J(r)=\int_r^R\frac{I(y)\,y\,dy}{\sqrt{y^2-r^2}} .$$

Insert (1), with $r'$ as its integration variable, and exchange the order of integration:

$$J(r)=2\int_r^R\varepsilon(r')\,r'\left[\int_r^{r'}\frac{y\,dy}{\sqrt{y^2-r^2}\,\sqrt{r'^2-y^2}}\right]dr'.$$

**Step 2.** Put $y^2=r^2+(r'^2-r^2)\,t$. The bracket becomes

$$\frac12\int_0^1\frac{dt}{\sqrt{t(1-t)}}=\frac{\pi}{2},$$

independent of $r$ and $r'$. Therefore

$$J(r)=\pi\int_r^R\varepsilon(r')\,r'\,dr',\qquad \frac{dJ}{dr}=-\pi r\,\varepsilon(r).$$

**Step 3.** Integrate the definition of $J$ by parts. The boundary term vanishes at $y=r$ through the root and at $y=R$ through $I(R)=0$:

$$J(r)=-\int_r^RI'(y)\sqrt{y^2-r^2}\,dy,\qquad \frac{dJ}{dr}=r\int_r^R\frac{I'(y)\,dy}{\sqrt{y^2-r^2}} .$$

**Step 4.** Equate the two derivatives:

$$\boxed{\;\varepsilon(r)=-\frac1\pi\int_r^R\frac{I'(y)\,dy}{\sqrt{y^2-r^2}}\;} \tag{6}$$

The value at $r=0$ follows from the continuity of $\varepsilon$.

Two consequences:

- $\varepsilon(r)$ depends on the chords with $y\ge r$ alone. Chords closer to the axis do not enter.
- With $p=\sqrt{y^2-r^2}$ one has $dy/\sqrt{y^2-r^2}=dp/y$ and $I'(y)/y=2\,dI/d(y^2)$. The root in the denominator disappears:

$$\varepsilon(r)=-\frac2\pi\int_0^{\sqrt{R^2-r^2}}\left.\frac{dI}{d(y^2)}\right|_{y^2=r^2+p^2}dp. \tag{7}$$

## 6. Model against general statement

Differentiate (3):

$$\frac{dI}{d(y^2)}=-\frac{2a}{R}\,U^{1/2}-\frac{8b}{3R}\,U^{3/2}.$$

At $y^2=r^2+p^2$, $U=(m^2-p^2)/R^2$ with $m^2=R^2-r^2$. The integrals are

$$\int_0^m\sqrt{m^2-p^2}\,dp=\frac{\pi m^2}{4},\qquad \int_0^m(m^2-p^2)^{3/2}dp=\frac{3\pi m^4}{16}.$$

Equation (7) gives

$$\varepsilon(r)=\frac{4a}{\pi R^2}\cdot\frac{\pi m^2}{4}+\frac{16b}{3\pi R^4}\cdot\frac{3\pi m^4}{16}=a\,\frac{m^2}{R^2}+b\,\frac{m^4}{R^4}.$$

Since $m^2/R^2=u$, this is (2), term by term.

The table evaluates (2) in closed form and (7) by numerical quadrature of the differentiated chord profile. The last column is the chord integral at $y=r$.

| $r/R$ | $\varepsilon$ from (2), W/m³ | $\varepsilon$ from (7), W/m³ | $I(y=r)$, W/m² |
|---|---|---|---|
| 0 | 15.0 | 15.0 | 4.40 |
| 1/4 | 16.1 | 16.1 | 4.31 |
| 1/2 | 17.8 | 17.8 | 3.77 |
| 3/4 | 15.2 | 15.2 | 2.19 |

## 7. The Gaussian profile

A Gaussian does not vanish at finite $y$, so take $R\to\infty$:

$$I(y)=I_0\,e^{-y^2/w^2},\qquad \frac{dI}{d(y^2)}=-\frac{I_0}{w^2}\,e^{-y^2/w^2}.$$

Equation (7) becomes

$$\varepsilon(r)=\frac{2I_0}{\pi w^2}\,e^{-r^2/w^2}\int_0^\infty e^{-p^2/w^2}dp=\frac{I_0}{w\sqrt\pi}\,e^{-r^2/w^2}. \tag{8}$$

Check by projection: $\int_{-\infty}^{\infty}e^{-s^2/w^2}ds=w\sqrt\pi$ turns (8) back into $I_0e^{-y^2/w^2}$. Source and chord profile have the same width $w$.

**Link to the basis functions.** For a single function $\varepsilon=\varepsilon_0u^k$, the chord integral is

$$I(y)=\varepsilon_0R\,B_k\,U^{k+1/2},\qquad B_k=\int_{-1}^{1}(1-x^2)^k\,dx=\frac{\sqrt\pi\,\Gamma(k+1)}{\Gamma(k+3/2)} .$$

$B_1=4/3$ and $B_2=16/15$ are the factors in (3). Set $R^2=kw^2$ and let $k\to\infty$ at fixed $w$, $r$ and $y$. Then $u^k\to e^{-r^2/w^2}$ and $U^{k+1/2}\to e^{-y^2/w^2}$. Because $\sqrt k\,\Gamma(k+1)/\Gamma(k+3/2)\to1$, the prefactor tends to $\varepsilon_0w\sqrt\pi$, as (8) requires. The ratio of $RB_k$ to $w\sqrt\pi$ is 0.851 for $k=2$ and 0.9963 for $k=100$.

## 8. What two readings leave open

Add a third basis function to (2), keeping the edge at $r=R$:

$$\tilde\varepsilon(r)=a\,u+b\,u^2+c\,h(u),\qquad h(u)=\tfrac{18}{35}u-\tfrac32u^2+u^3.$$

With $B_1$, $B_2$ and $B_3=32/35$, the added term contributes to the chord profile

$$\tilde I(y)-I(y)=\frac{8cR}{35}\,U^{3/2}(1-U)(3-4U).$$

This vanishes at $U=1$ and $U=3/4$, so both readings are unchanged for every $c$. On the axis $d\tilde\varepsilon/du=a+2b+\tfrac{18}{35}c$. The choice $c=-\tfrac{35}{9}(a+2b)$ turns this slope into $-(a+2b)$, which is positive for the readings above.

Here $c=$ 78.3 W/m³ and $\tilde\varepsilon(0)=a+b+c/70=$ 16.1 W/m³. The quadratic $\tilde\varepsilon/u$ has $c>0$ and a negative discriminant, so $\tilde\varepsilon\ge0$ throughout the column. This source has a local maximum on the axis, while the two-function source has a local minimum there. The two readings agree, but the chord profiles, and with them the slopes $I'(y)$, differ between and beyond them. Equation (6) needs $I'(y)$ on the whole interval from $r$ to $R$; with two readings, the choice of basis supplies it.

## 9. Reading errors on the axis

From (4), the axial emissivity of the two-function model is linear in the readings:

$$\varepsilon(0)=a+b=\frac1R\left(\tfrac32I_0-\tfrac{2}{\sqrt3}I_1\right).$$

Let both readings have independent errors with the same relative standard uncertainty $\delta$. Variances add, so

$$\frac{\sigma_{\varepsilon(0)}}{\varepsilon(0)}=\delta\,\frac{\sqrt{\left(\tfrac32I_0\right)^2+\left(\tfrac{2}{\sqrt3}I_1\right)^2}}{\tfrac32I_0-\tfrac{2}{\sqrt3}I_1}.$$

The denominator is a difference of the two terms whose squares add in the numerator. The factor multiplying $\delta$ is 3.52 for the readings above. An assumed $\delta=$ 1 % gives a relative uncertainty of 3.52 % in $\varepsilon(0)$.